**Critical attraction for a jump in the square-lattice adsorption isotherm**

The program compares the mean-field result $kT_{\rm MF}=\varepsilon$ with the exact $kT_c=\varepsilon/[2\ln(1+\sqrt2)]$, where $\varepsilon$ is the nearest-neighbour attraction, $k$ Boltzmann's constant and $T$ the temperature. It asserts the lattice-gas to Ising mapping and the unit-circle zeros by enumeration of a 4×4 lattice, and the mean-field jump by an exact sum for an all-to-all lattice gas. Brute-force transfer matrices are compared with the fermion formula for the leading eigenvalues and the seam cost. The threshold is located separately by a crossing of scaled gaps, which gives 45.24 meV against the exact 45.29 meV at 298.15 K. The quoted formula for the coverage jump is compared with strip matrix elements; both give 0.9686 for $\varepsilon=60$ meV. At $\varepsilon=35$ meV mean field predicts a jump of 0.79, while the strip slopes settle with width and show a continuous peak 2.3 mV wide. Further output sizes the effects of second neighbours, finite terraces, nucleation and ohmic drop.

## Verification by program

```python
# RESULT UNDER TEST
# Square lattice gas, H = -eps*sum_nn n n' - mu*sum n, eps > 0.
# Mean field: k*T_MF = eps.  Exact: k*T_c = eps/(2 ln(1+sqrt 2)).
# The equilibrium isotherm jumps only for T < T_c and only at mu* = -2 eps.
# Symbols: theta coverage, m = 2 theta - 1, K = eps/(4kT),
# h = (mu-mu*)/(2kT), K_dual = -0.5 ln tanh K, L = strip width in sites.
# Two electrons per adatom: mu - mu* = -2e(E - E*). Energies in meV.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.special import gammaln

temperature = 298.15
kT = const.k * temperature / const.e * 1e3
electrons = 2
spacing_nm = 0.29
eps_A, eps_B = 35.0, 60.0
critical_ratio = 2 * np.log(1 + np.sqrt(2))


def spin_rows(L):
    return 2.0 * ((np.arange(2**L)[:, None] >> np.arange(L)) & 1) - 1.0


def sector_tops(L, k1, k2=0.0, seam=1.0):
    """Log of top eigenvalue and its vector, even and odd under spin flip."""
    s = spin_rows(L)
    half = 2**(L - 1)
    bonds = s * np.roll(s, -1, axis=1)
    bonds[:, -1] *= seam
    row = 0.5 * k1 * bonds.sum(axis=1)
    partner = k1 * s + k2 * (np.roll(s, 1, axis=1) + np.roll(s, -1, axis=1))
    v = np.exp(partner[:half] @ s.T + row[:half, None] + row[None, :])
    direct, flipped = v[:, :half], v[:, ::-1][:, :half]
    result = []
    for sign in (1, -1):
        val, vec = eigh(direct + sign * flipped,
                        subset_by_index=[half - 1, half - 1])
        result.append((np.log(val[0]), vec[:, 0]))
    return result


def dual(K):
    return -0.5 * np.log(np.tanh(K))


def fermion_logs(L, K):
    """Derived logs: periodic even, periodic odd, seam even."""
    def energy(q):
        return np.arccosh(np.cosh(2 * K) / np.tanh(2 * K) - np.cos(q))
    base = 0.5 * L * np.log(2 * np.sinh(2 * K))
    even = base + 0.5 * energy(2 * np.pi * (np.arange(L) + 0.5) / L).sum()
    rest = base + 0.5 * energy(2 * np.pi * np.arange(1, L) / L).sum()
    return even, rest + K - dual(K), rest + dual(K) - K


def strip_coverage(L, eps, offset_mV):
    """Coverage of an endless strip at E - E* = offset, from its top vector."""
    K, h = eps / (4 * kT), -electrons * offset_mV / (2 * kT)
    s = spin_rows(L)
    mean_spin = s.mean(axis=1)
    row = np.exp(0.5 * K * (s * np.roll(s, -1, axis=1)).sum(axis=1)
                 + 0.5 * h * s.sum(axis=1))
    w = np.exp(K * np.array([[1.0, -1.0], [-1.0, 1.0]]))

    def apply(x):
        y = row * np.ravel(x)
        for _ in range(L):
            y = (w @ y.reshape(2, -1)).T.ravel()
        return row * y
    op = LinearOperator((2**L, 2**L), matvec=apply, dtype=float)
    val, vec = eigsh(op, k=2, which='LA', ncv=30, v0=1 + 0.3 * mean_spin)
    top = vec[:, np.argmax(val)]
    return 0.5 * (1 + top**2 @ mean_spin)


def strip_slope(L, eps, offset_mV=0.0, d=1e-5):
    """-d theta/dE in 1/mV."""
    return (strip_coverage(L, eps, offset_mV - d)
            - strip_coverage(L, eps, offset_mV + d)) / (2 * d)


def exact_jump(eps):
    return (1 - np.sinh(eps / (2 * kT))**-4)**0.125


def mean_field_jump(eps):
    return brentq(lambda m: np.tanh(eps * m / kT) - m, 0.05, 1.0)


# --- Lattice gas and spin forms agree; zeros lie on the unit circle (4x4)
occ = ((np.arange(65536)[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
number = occ.sum(axis=(1, 2))
pairs = sum((occ * np.roll(occ, 1, axis=a)).sum(axis=(1, 2)) for a in (1, 2))
sp = 2 * occ - 1
spin_pairs = sum((sp * np.roll(sp, 1, axis=a)).sum(axis=(1, 2)) for a in (1, 2))
for delta in (0.0, 3.0, -7.0):
    gas = np.exp((eps_A * pairs + (-2 * eps_A + delta) * number) / kT)
    ising = np.exp(eps_A / (4 * kT) * spin_pairs
                   + delta / (2 * kT) * sp.sum(axis=(1, 2)))
    theta_gas = (gas @ number) / gas.sum() / 16
    m_ising = (ising @ sp.mean(axis=(1, 2))) / ising.sum()
    assert abs(theta_gas - 0.5 * (1 + m_ising)) < 1e-11
for eps in (eps_A, eps_B):
    poly = np.bincount(number, weights=np.exp(eps / (4 * kT) * spin_pairs))
    assert np.max(np.abs(np.abs(np.roots(poly)) - 1)) < 1e-6

# --- Mean field against the exact sum for an all-to-all lattice gas
sites = 4000
n = np.arange(sites + 1)


def all_to_all_peaks(ratio):
    logw = (gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
            + ratio * (2 * n**2 / sites - 2 * n))
    peak = (logw[1:-1] > logw[:-2]) & (logw[1:-1] > logw[2:])
    return 2 * n[1:-1][peak] / sites - 1


assert len(all_to_all_peaks(0.95)) == 1
assert len(all_to_all_peaks(1.05)) == 2
for eps in (eps_A, eps_B):
    assert abs(all_to_all_peaks(eps / kT)[-1] - mean_field_jump(eps)) < 2e-3


def mean_field_loop(eps):
    """Width in mV between the two mean-field spinodal potentials."""
    m = np.sqrt(1 - kT / eps)
    return 2 * (2 * eps * m - 2 * kT * np.arctanh(m)) / electrons


theta = np.linspace(0.001, 0.999, 200001)
for eps in (eps_A, eps_B):
    mu = kT * np.log(theta / (1 - theta)) - 4 * eps * theta
    change = np.where(np.diff(np.sign(np.diff(mu))) != 0)[0] + 1
    width = (mu[change[0]] - mu[change[-1]]) / electrons
    assert abs(width - mean_field_loop(eps)) < 1e-4

# --- Spectrum and seam cost: brute-force matrices against fermion formula
for K in (0.30, 0.40, 0.50, 0.65):
    periodic = sector_tops(8, K)
    seam = sector_tops(8, K, seam=-1.0)
    brute = (periodic[0][0], periodic[1][0], seam[0][0])
    assert np.allclose(brute, fermion_logs(8, K), rtol=0, atol=1e-9)
# Wide-strip limits on the two sides of the self-dual point
e, o, w_seam = fermion_logs(400, 0.40)
assert abs((e - o) - 2 * (dual(0.40) - 0.40)) < 1e-8
e, o, w_seam = fermion_logs(400, 0.50)
assert abs(e - o) < 1e-8
assert abs((e - w_seam) - 2 * (0.50 - dual(0.50))) < 1e-8


# --- Threshold from crossing of scaled gaps, also with second neighbours
def threshold(eps2):
    def difference(ratio):
        g = []
        for L in (8, 10):
            t = sector_tops(L, ratio / 4, eps2 / (4 * kT))
            g.append(L * (t[0][0] - t[1][0]))
        return g[1] - g[0]
    return kT * brentq(difference, 1.2, 2.6, xtol=1e-5)


thr_zero, thr_attr, thr_rep = threshold(0.0), threshold(5.0), threshold(-5.0)
# Strips of 8 and 10 sites leave a finite-size error near 0.1 percent
assert abs(thr_zero / (critical_ratio * kT) - 1) < 3e-3
assert thr_attr < thr_zero < thr_rep


# --- Jump from matrix elements between the two merging states
def strip_jump(L, K):
    t = sector_tops(L, K)
    mean_spin = spin_rows(L).mean(axis=1)[:2**(L - 1)]
    return abs(np.sum(t[0][1] * t[1][1] * mean_spin))


jump_B_strip = strip_jump(10, eps_B / (4 * kT))
# Finite-size error falls exponentially with width times wall tension
assert abs(jump_B_strip - exact_jump(eps_B)) < 3e-3
assert abs(strip_jump(10, 0.8) - exact_jump(3.2 * kT)) < 1e-4

# --- Slope at E*: settles with width for A, keeps growing for B
slope_A = {L: strip_slope(L, eps_A) for L in (10, 12, 14)}
slope_B = {L: strip_slope(L, eps_B) for L in (10, 14)}
assert abs(slope_A[14] / slope_A[12] - 1) < 0.03
assert slope_B[14] / slope_B[10] > 5

half_width = brentq(lambda x: strip_slope(14, eps_A, x) - slope_A[14] / 2,
                    0.05, 20.0, xtol=1e-4)
peak_width_A = 2 * half_width
two_state_factor = 4 * np.arccosh(np.sqrt(2))
langmuir_width = two_state_factor * kT / electrons


def langmuir_slope(x):
    f = 1 / (1 + np.exp(electrons * x / kT))
    return f * (1 - f)


check = 2 * brentq(lambda x: langmuir_slope(x) - 0.125, 0.0, 100.0)
assert abs(check - langmuir_width) < 1e-8
assert peak_width_A < langmuir_width

# --- Finite terrace: two-state rounding tested on an 8x8 torus
K_B = eps_B / (4 * kT)
s8 = spin_rows(8)


def torus_log_z(h):
    row = (0.5 * K_B * (s8 * np.roll(s8, 1, axis=1)).sum(axis=1)
           + 0.5 * h * s8.sum(axis=1))
    lam = np.linalg.eigvalsh(np.exp(K_B * s8 @ s8.T + row[:, None] + row))
    return 8 * np.log(lam[-1]) + np.log(np.sum((lam / lam[-1])**8))


jump_B = exact_jump(eps_B)
h_test = 0.5 / (64 * jump_B)
m_torus = (torus_log_z(h_test + 1e-5) - torus_log_z(h_test - 1e-5)) / 2e-5 / 64
# Small domains and in-phase fluctuations are left out of the two-state form
assert abs(m_torus / (jump_B * np.tanh(0.5)) - 1) < 0.03
terrace_nm = 20.0
side = terrace_nm / spacing_nm
rounding = two_state_factor * kT / (electrons * side**2 * jump_B)

# Edge shift: open 4x4 patch at strong coupling, mu at half filling
open_pairs = ((occ[:, 1:, :] * occ[:, :-1, :]).sum(axis=(1, 2))
              + (occ[:, :, 1:] * occ[:, :, :-1]).sum(axis=(1, 2)))


def open_coverage(mu_over_eps):
    x = 10.0 * (open_pairs + mu_over_eps * number)
    p = np.exp(x - x.max())
    return (p @ number) / p.sum() / 16


mu_half = brentq(lambda u: open_coverage(u) - 0.5, -2.0, -1.0)
assert abs(mu_half - (-2 + 2 / 4)) < 0.015
edge_shift = 2 * eps_B / side / electrons

# --- Nucleation barrier of a square island from the wall tension
tension = 2 * (K_B - dual(K_B)) * kT


def barrier(over_mV):
    return 4 * tension**2 / (jump_B * electrons * over_mV)


for over in (1.0, 5.0):
    best = minimize_scalar(
        lambda l: -(4 * tension * l - jump_B * electrons * over * l * l),
        bounds=(0.0, 100.0), method='bounded')
    assert abs(-best.fun / barrier(over) - 1) < 1e-6

# --- Charge and ohmic drop, for an interface that follows the applied sweep
# The drop itself slows the interface, so peak and drop are upper estimates
charge = electrons * const.e / (spacing_nm * 1e-7)**2 * 1e6
sweep_mV_s, resistance = 1.0, 10.0
peak_current = charge * slope_A[14] * sweep_mV_s
ohmic_drop = peak_current * resistance * 1e-3


def kelvin(energy_meV):
    return energy_meV * 1e-3 * const.e / const.k


print(f"temperature: {temperature:.2f} K")
print(f"kT: {kT:.3f} meV")
print(f"site spacing: {spacing_nm:.2f} nm")
print(f"electrons per adatom: {electrons}")
print(f"full-layer charge: {charge:.1f} uC/cm2")
print(f"exact kT_c/eps: {1 / critical_ratio:.5f}")
print(f"T_MF/T_c = exact threshold eps/kT: {critical_ratio:.5f}")
print(f"critical K: {critical_ratio / 4:.5f}")
print(f"threshold eps, mean field: {kT:.2f} meV")
print(f"threshold eps, exact: {critical_ratio * kT:.2f} meV")
print(f"threshold eps, strip crossing: {thr_zero:.2f} meV")
for name, eps in (("A", eps_A), ("B", eps_B)):
    print(f"{name}: eps {eps:.1f} meV, eps/kT {eps / kT:.4f}")
    print(f"{name}: K {eps / 4 / kT:.4f}, K_dual {dual(eps / 4 / kT):.4f}")
    print(f"{name}: T_MF {kelvin(eps):.1f} K")
    print(f"{name}: exact T_c {kelvin(eps / critical_ratio):.1f} K")
    print(f"{name}: mean-field coverage jump {mean_field_jump(eps):.4f}")
    print(f"{name}: mean-field loop width {mean_field_loop(eps):.2f} mV")
print("A: exact coverage jump 0 (T above exact T_c)"
      if eps_A / kT <= critical_ratio else "A: jump present")
print(f"B: exact coverage jump {jump_B:.4f}")
print(f"B: jump from 10-site strip {jump_B_strip:.4f}")
print(f"B: exact charge jump {charge * jump_B:.1f} uC/cm2")
for L, value in slope_A.items():
    print(f"A: slope at E*, L={L}: {value:.4f} per mV")
for L, value in slope_B.items():
    print(f"B: slope at E*, L={L}: {value:.3g} per mV")
print(f"A: correlation length {1 / (2 * (dual(eps_A/4/kT) - eps_A/4/kT)):.2f} sites")
print(f"A: peak full width at half height {peak_width_A:.2f} mV")
print(f"Langmuir peak full width {langmuir_width:.2f} mV")
print(f"A: coverage 5 mV below E* {strip_coverage(14, eps_A, -5.0):.4f}")
print(f"threshold, second neighbours +5 meV: {thr_attr:.1f} meV")
print(f"threshold, second neighbours -5 meV: {thr_rep:.1f} meV")
print(f"terrace side: {terrace_nm:.0f} nm = {side:.1f} sites")
print(f"B: terrace rounding width, periodic edges {rounding:.4f} mV")
print(f"B: edge shift, low-T estimate {edge_shift:.2f} mV negative")
print(f"B: wall tension {tension:.2f} meV per site length")
for over in (1.0, 5.0):
    print(f"B: island barrier at {over:.0f} mV: {barrier(over):.0f} meV"
          f" = {barrier(over) / kT:.1f} kT")
print(f"sweep {sweep_mV_s:.0f} mV/s, resistance {resistance:.0f} ohm cm2")
print(f"A: peak current density if interface follows sweep {peak_current:.1f} uA/cm2")
print(f"A: ohmic drop at that current, upper estimate {ohmic_drop:.2f} mV")
print("finished without a failed check")
```

It prints:

```
temperature: 298.15 K
kT: 25.693 meV
site spacing: 0.29 nm
electrons per adatom: 2
full-layer charge: 381.0 uC/cm2
exact kT_c/eps: 0.56730
T_MF/T_c = exact threshold eps/kT: 1.76275
critical K: 0.44069
threshold eps, mean field: 25.69 meV
threshold eps, exact: 45.29 meV
threshold eps, strip crossing: 45.24 meV
A: eps 35.0 meV, eps/kT 1.3623
A: K 0.3406, K_dual 0.5574
A: T_MF 406.2 K
A: exact T_c 230.4 K
A: mean-field coverage jump 0.7936
A: mean-field loop width 6.79 mV
B: eps 60.0 meV, eps/kT 2.3353
B: K 0.5838, K_dual 0.3218
B: T_MF 696.3 K
B: exact T_c 395.0 K
B: mean-field coverage jump 0.9796
B: mean-field loop width 40.01 mV
A: exact coverage jump 0 (T above exact T_c)
B: exact coverage jump 0.9686
B: jump from 10-site strip 0.9686
B: exact charge jump 369.1 uC/cm2
A: slope at E*, L=10: 0.2506 per mV
A: slope at E*, L=12: 0.2529 per mV
A: slope at E*, L=14: 0.2538 per mV
B: slope at E*, L=10: 340 per mV
B: slope at E*, L=14: 4.67e+03 per mV
A: correlation length 2.31 sites
A: peak full width at half height 2.31 mV
Langmuir peak full width 45.29 mV
A: coverage 5 mV below E* 0.9070
threshold, second neighbours +5 meV: 38.3 meV
threshold, second neighbours -5 meV: 52.4 meV
terrace side: 20 nm = 69.0 sites
B: terrace rounding width, periodic edges 0.0098 mV
B: edge shift, low-T estimate 0.87 mV negative
B: wall tension 13.47 meV per site length
B: island barrier at 1 mV: 374 meV = 14.6 kT
B: island barrier at 5 mV: 75 meV = 2.9 kT
sweep 1 mV/s, resistance 10 ohm cm2
A: peak current density if interface follows sweep 96.7 uA/cm2
A: ohmic drop at that current, upper estimate 0.97 mV
finished without a failed check
```
